# How fast long-range correlation energies converge in angular momentum, in a harmonic well and a hydrogenic atom: a numerical check

```python
"""
Result under test: second-order partial-wave energies for the long-range
interaction w = erf(mu*r12)/r12 of two electrons (singlet, atomic units).
In the harmonic well omega^2 r^2/2 the increment of momentum l >= 1 is
  E_l = -(2/pi) int_gamma^inf exp(-(l+1/2)y) tanh(y/2)
                 * [cosh(y/2)/cosh(gamma/2) - 1] dy,
  gamma = 4 arsinh(sqrt(omega)/(2 mu)),
so E_l falls as exp(-gamma*l), apart from a power of l.
For a hydrogenic atom of nuclear charge Z the ultimate law is instead
  exp[-6 (Z (l+1/2)/(2 mu))^(2/3)], a stretched exponential.
w_l(r1,r2) is the coefficient of the Legendre polynomial P_l in w.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import (erf, erfc, eval_genlaguerre, eval_legendre,
                           gammaln, ive)


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def decay_rate(omega, mu):
    return 4 * np.arcsinh(np.sqrt(omega) / (2 * mu))


def bracket(x, gamma):
    """cosh((gamma+x)/2)/cosh(gamma/2) - 1 without cancellation."""
    return 2 * np.sinh(x / 4)**2 + np.tanh(gamma / 2) * np.sinh(x / 2)


def increment(l, gamma):
    lam = l + 0.5
    value = quad(lambda x: np.exp(-lam * x) * np.tanh((gamma + x) / 2)
                 * bracket(x, gamma), 0, 45 / (lam - 0.5),
                 epsabs=0, epsrel=1e-10, limit=200)[0]
    return -2 / np.pi * np.exp(-gamma * lam) * value


def remainder(l_max, gamma):
    """Energy of all partial waves above l_max."""
    k = l_max + 1
    value = quad(lambda x: np.exp(-k * x) / np.cosh((gamma + x) / 2)
                 * bracket(x, gamma), 0, 45 / k,
                 epsabs=0, epsrel=1e-10, limit=200)[0]
    return -np.exp(-gamma * k) / np.pi * value


def oscillator(n, l, omega, r):
    """Reduced radial function, normalized over r."""
    x = omega * r**2
    log_norm = 0.5 * (np.log(2) + (l + 1.5) * np.log(omega)
                      + gammaln(n + 1) - gammaln(n + l + 1.5))
    return (np.exp(log_norm + (l + 1) * np.log(r) - x / 2)
            * eval_genlaguerre(n, l + 0.5, x))


def legendre_parts(kernel, r, l_max):
    """Legendre coefficients of kernel(r12) straight from the definition."""
    x, wx = gauss(80, -1, 1)
    r1, r2 = r[:, None, None], r[None, :, None]
    values = kernel(np.sqrt(r1**2 + r2**2 - 2 * r1 * r2 * x))
    return [(l + 0.5) * values @ (wx * eval_legendre(l, x))
            for l in range(l_max + 1)]


def harmonic_direct(part, l, omega, r, wt, n_basis=26):
    """Explicit sum over pairs of oscillator states."""
    ground = oscillator(0, 0, omega, r)
    orbitals = np.array([oscillator(n, l, omega, r) for n in range(n_basis)])
    source = orbitals * wt * ground
    coupling = source @ part @ source.T
    n = np.arange(n_basis)
    gap = 2.0 * omega * (n[:, None] + n[None, :] + l)
    if l == 0:
        gap[0, 0] = np.inf
    return -np.sum(coupling**2 / gap) / (2 * l + 1)


def multipole(l, r1, r2, mu, gradients=False):
    """w_l from the Gaussian integral; stable also at high l."""
    u, wu = gauss(40, 0, mu)
    p, s = r1[:, None], r2[:, None]
    a = 2 * u**2 * p * s
    front = ((2 * l + 1) * 2 / np.sqrt(np.pi) * wu
             * np.exp(-u**2 * (p - s)**2) * np.sqrt(np.pi / (2 * a)))
    bessel = ive(l + 0.5, a)
    w = np.sum(front * bessel, axis=1)
    if not gradients:
        return w
    slope = ive(l + 1.5, a) + l / a * bessel
    d1 = np.sum(front * 2 * u**2 * (s * slope - p * bessel), axis=1)
    d2 = np.sum(front * 2 * u**2 * (p * slope - s * bessel), axis=1)
    return w, d1, d2


def saddle_radius(l, Z, mu):
    return ((l + 0.5)**2 / (4 * Z * mu**2))**(1 / 3)


def atom_increment(l, Z, mu, n_basis=16):
    """Second-order increment of a hydrogenic pair in a Laguerre basis."""
    zeta = (l + 1) / saddle_radius(l, Z, mu)
    alpha = 2 * l + 2
    kappa = 2 * n_basis + alpha + 1
    r_max = (kappa + np.sqrt(kappa**2 - alpha**2) + 80) / (2 * zeta)
    r, wt = gauss(110, 0, r_max)
    x = 2 * zeta * r
    phi, dphi = [], []
    for n in range(n_basis):
        front = np.exp((l + 1) * np.log(x) - x / 2 + 0.5 * (
            np.log(2 * zeta) + gammaln(n + 1) - gammaln(n + alpha + 1)))
        f = front * eval_genlaguerre(n, alpha, x)
        lower = eval_genlaguerre(n - 1, alpha + 1, x) if n else 0 * x
        phi.append(f)
        dphi.append(2 * zeta * (((l + 1) / x - 0.5) * f - front * lower))
    phi, dphi = np.array(phi), np.array(dphi)
    overlap = (phi * wt) @ phi.T
    assert np.allclose(overlap, np.eye(n_basis), atol=1e-6)
    h = (0.5 * (dphi * wt) @ dphi.T
         + (phi * wt * (l * (l + 1) / (2 * r**2) - Z / r)) @ phi.T)
    energy, vectors = np.linalg.eigh(h)
    i, j = np.triu_indices(len(r))
    w = np.zeros((len(r), len(r)))
    w[i, j] = multipole(l, r[i], r[j], mu)
    w[j, i] = w[i, j]
    source = (vectors.T @ phi) * wt * 2 * Z**1.5 * r * np.exp(-Z * r)
    coupling = source @ w @ source.T
    gap = energy[:, None] + energy[None, :] + Z**2
    return -np.sum(coupling**2 / gap) / (2 * l + 1)


def atom_source(l, Z, mu):
    """Norm squared of the l part of w*psi0 and its mean excitation energy."""
    r, wr = gauss(120, 0, 2.5 * saddle_radius(l, Z, mu) + 10)
    d, wd = gauss(24, 0, 8)
    r2 = np.repeat(r, len(d))
    r1 = r2 + np.tile(d, len(r))
    density = (16 * Z**6 * r1**2 * r2**2 * np.exp(-2 * Z * (r1 + r2)))
    weight = 2 * np.outer(wr, wd).ravel() * density / (2 * l + 1)
    w, d1, d2 = multipole(l, r1, r2, mu, gradients=True)
    norm = np.sum(weight * w**2)
    excitation = 0.5 * np.sum(weight * (
        d1**2 + d2**2 + l * (l + 1) * (1 / r1**2 + 1 / r2**2) * w**2))
    return norm, excitation / norm


# Legendre coefficients: definition against the Gaussian integral.
radii = np.array([0.5, 1.0, 2.0, 3.0])
parts = legendre_parts(lambda x: erf(x) / x, radii, 6)
grid1, grid2 = np.repeat(radii, 4), np.tile(radii, 4)
for l in range(7):
    assert np.allclose(parts[l].ravel(), multipole(l, grid1, grid2, 1.0),
                       rtol=1e-7, atol=1e-12)
one = np.array([1.0])
ratio_60 = (multipole(61, one, one, 1.0) / multipole(60, one, one, 1.0))[0]
assert abs(60 * ratio_60 - 1) < 0.05       # corrections of order 1/l
far = np.array([20.0])
for l in (10, 30):
    estimate = erfc((l + 0.5) / 40) / 20
    assert abs(multipole(l, far, far, 1.0)[0] / estimate - 1) < 0.01

# Harmonic well: explicit sums over states against the integral formula.
worst = 0.0
for omega, mu in ((1.0, 1.0), (0.5, 0.5)):
    gamma = decay_rate(omega, mu)
    t = 2 * mu**2 / (omega + 2 * mu**2)
    r, wt = gauss(90, 0, 9 / np.sqrt(omega))
    parts = legendre_parts(lambda x: erf(mu * x) / x, r, 6)
    for l in range(1, 7):
        direct = harmonic_direct(parts[l], l, omega, r, wt)
        worst = max(worst, abs(direct / increment(l, gamma) - 1))
    N = np.arange(1, 400)
    c_N = np.exp(gammaln(N + 1.5) - gammaln(N + 1) - gammaln(1.5))
    total = -np.sum(c_N * t**(2 * N + 1) / (N * (N + 0.5)**2)) / (4 * np.pi)
    s_wave = harmonic_direct(parts[0], 0, omega, r, wt)
    assert abs((s_wave + remainder(0, gamma)) / total - 1) < 1e-6
    for n in (0, 3, 7):
        numeric = np.sum(wt * oscillator(n, 0, omega, r)
                         * oscillator(0, 0, omega, r)
                         * erf(mu * np.sqrt(2) * r) / (np.sqrt(2) * r))
        c = np.exp(gammaln(n + 1.5) - gammaln(n + 1) - gammaln(1.5))
        formula = np.sqrt(omega * c / (2 * np.pi)) * t**(n + 0.5) / (n + 0.5)
        assert abs(numeric / formula - 1) < 1e-7
    # Channel fractions of the two-electron Gaussian.
    gaussian = legendre_parts(lambda x: np.exp(-mu**2 * x**2), r, 5)
    density = wt * oscillator(0, 0, omega, r)**2
    squared = legendre_parts(lambda x: np.exp(-2 * mu**2 * x**2), r, 0)[0]
    q = np.exp(-gamma)
    for l in range(6):
        fraction = (density @ gaussian[l]**2 @ density / (2 * l + 1)
                    / (density @ squared @ density))
        formula = (2 * l + 1) * q**l * (1 - q)**2 / (1 + q)
        assert abs(fraction / formula - 1) < 1e-7
assert worst < 1e-6

# Coulomb case: cusp at r1=r2 and slow basis convergence limit the accuracy.
r, wt = gauss(90, 0, 9)
small, large = np.minimum.outer(r, r), np.maximum.outer(r, r)
coulomb_direct = harmonic_direct(small / large**2, 1, 1.0, r, wt)
assert abs(coulomb_direct / increment(1, 0.0) - 1) < 0.02

# Limits, ratio bound and summed remainder.
g1 = decay_rate(1.0, 1.0)
lam = 200.5
limit = -np.tanh(g1 / 2)**2 * np.exp(-g1 * lam) / (np.pi * lam**2)
assert abs(increment(200, g1) / limit - 1) < 0.03     # order 1/l
assert abs(increment(100, 0.0) * 100.5**4 * 4 * np.pi / 3 + 1) < 0.001
g20, lam = decay_rate(1.0, 20.0), 20.5
crossover = (-3 / (4 * np.pi * lam**4) * np.exp(-g20 * lam)
             * (1 + g20 * lam + (g20 * lam)**2 / 3))
assert abs(increment(20, g20) / crossover - 1) < 0.02  # small-gamma form
for l in range(1, 30):
    assert increment(l + 1, g1) / increment(l, g1) < np.exp(-g1)
summed = sum(increment(l, g1) for l in range(3, 50))
assert abs(summed / remainder(2, g1) - 1) < 1e-8

# Bare nucleus, Z=2 (no screening): result between two bounds, falling rate.
Z, mu_he = 2.0, 1.0
he = {l: atom_increment(l, Z, mu_he)
      for l in (1, 2, 3, 4, 5, 6, 12, 13, 30, 31)}
for l in (1, 31):
    assert abs(atom_increment(l, Z, mu_he, 12) / he[l] - 1) < 1e-3
bounds = {}
for l in (1, 6, 31):
    norm, mean = atom_source(l, Z, mu_he)
    bounds[l] = (norm / mean, norm / (Z**2 * (1 - 1 / (l + 1)**2)))
    assert bounds[l][0] < -he[l] < bounds[l][1]
rates = {l: np.log(he[l] / he[l + 1]) for l in (1, 3, 5, 12, 30)}
assert np.all(np.diff(list(rates.values())) < 0)

# Stretched exponential at very high angular momentum, two values of mu.
high = {}
for mu in (1.0, 0.5):
    n400, mean400 = atom_source(400, Z, mu)
    n401, _ = atom_source(401, Z, mu)
    measured = np.log(n400 / n401)
    predicted = 4 * (Z / (2 * mu))**(2 / 3) * 401**(-1 / 3)
    assert abs(measured / predicted - 1) < 0.02
    high[mu] = (measured, predicted)
    if mu == 1.0:
        mean_estimate = 4 * Z * mu**2 * saddle_radius(400, Z, mu)
        assert abs(mean400 / mean_estimate - 1) < 0.05
        mean_high = mean400

# Printed results.
hartree_mev = 1000 * constants.physical_constants["Hartree energy in eV"][0]
print("w_l(r,r), r = 1 a0, mu = 1 /a0, in hartree (Coulomb: 1 for all l)")
for l in (2, 4, 8):
    print(f"  l={l}: {multipole(l, one, one, 1.0)[0]:.4e}")
print("same at r = 4 a0 (Coulomb: 0.25 for all l)")
for l in (2, 4, 8):
    print(f"  l={l}: {multipole(l, 4 * one, 4 * one, 1.0)[0]:.4e}")
print("harmonic well, omega = 1 hartree; mu in 1/a0")
for mu in (0.5, 1.0, 2.0):
    g = decay_rate(1.0, mu)
    print(f"  mu={mu}: gamma={g:.4f}, exp(-gamma)={np.exp(-g):.4f}")
print("-E_l in hartree: mu=0.5, 1, 2, Coulomb")
gammas = [decay_rate(1.0, m) for m in (0.5, 1.0, 2.0)] + [0.0]
for l in range(1, 7):
    print(f"  l={l}: " + " ".join(f"{-increment(l, g):.4e}" for g in gammas))
print("missing energy above L in hartree (absolute value), same columns")
for L in range(1, 6):
    print(f"  L={L}: " + " ".join(f"{-remainder(L, g):.4e}" for g in gammas))
print("missing energy above L=3 in meV, same columns")
print("  " + " ".join(f"{-remainder(3, g) * hartree_mev:.4g}" for g in gammas))
print(f"largest relative deviation, explicit sums: {worst:.1e}")
print(f"E_1 Coulomb, explicit sum: {coulomb_direct:.5f} hartree")
print("bare nucleus, Z=2, mu=1 /a0: -E_l in hartree")
for l in he:
    print(f"  l={l}: {-he[l]:.4e}")
print("bare-nucleus local rate ln(E_l/E_(l+1)); lower in screened helium")
for l in rates:
    print(f"  l={l}: {rates[l]:.3f}")
print(f"bounds on -E_31: {bounds[31][0]:.3e}, {bounds[31][1]:.3e} hartree")
print("rate of squared source norm at l=400: computed, predicted")
for mu in high:
    print(f"  mu={mu} /a0: {high[mu][0]:.4f}, {high[mu][1]:.4f}")
print(f"saddle radius, l=400, mu=1: {saddle_radius(400, Z, 1.0):.2f} a0")
print(f"mean excitation there: {mean_high:.1f} hartree")
print("finished without a failed check")
```

Printed output:

```
w_l(r,r), r = 1 a0, mu = 1 /a0, in hartree (Coulomb: 1 for all l)
  l=2: 9.0139e-02
  l=4: 4.3780e-03
  l=8: 1.5495e-06
same at r = 4 a0 (Coulomb: 0.25 for all l)
  l=2: 1.6455e-01
  l=4: 1.0653e-01
  l=8: 3.3396e-02
harmonic well, omega = 1 hartree; mu in 1/a0
  mu=0.5: gamma=3.5255, exp(-gamma)=0.0294
  mu=1.0: gamma=1.9248, exp(-gamma)=0.1459
  mu=2.0: gamma=0.9899, exp(-gamma)=0.3716
-E_l in hartree: mu=0.5, 1, 2, Coulomb
  l=1: 1.0080e-03 8.8034e-03 2.3485e-02 3.7089e-02
  l=2: 8.7661e-06 3.5619e-04 2.1125e-03 5.3523e-03
  l=3: 1.2180e-07 2.3637e-05 3.2819e-04 1.4686e-03
  l=4: 2.0795e-09 1.9525e-06 6.5243e-05 5.5237e-04
  l=5: 3.9909e-11 1.8259e-07 1.4924e-05 2.5144e-04
  l=6: 8.2594e-13 1.8497e-08 3.7359e-06 1.3015e-04
missing energy above L in hartree (absolute value), same columns
  L=1: 8.8900e-06 3.8198e-04 2.5260e-03 7.9813e-03
  L=2: 1.2392e-07 2.5793e-05 4.1348e-04 2.6290e-03
  L=3: 2.1203e-09 2.1558e-06 8.5291e-05 1.1604e-03
  L=4: 4.0753e-11 2.0332e-07 2.0048e-05 6.0801e-04
  L=5: 8.4438e-13 2.0727e-08 5.1237e-06 3.5657e-04
missing energy above L=3 in meV, same columns
  5.77e-05 0.05866 2.321 31.58
largest relative deviation, explicit sums: 1.4e-12
E_1 Coulomb, explicit sum: -0.03731 hartree
bare nucleus, Z=2, mu=1 /a0: -E_l in hartree
  l=1: 2.2398e-03
  l=2: 5.9086e-05
  l=3: 2.8918e-06
  l=4: 1.9727e-07
  l=5: 1.6776e-08
  l=6: 1.6774e-09
  l=12: 1.2577e-14
  l=13: 2.1944e-15
  l=30: 2.9525e-26
  l=31: 8.1063e-27
bare-nucleus local rate ln(E_l/E_(l+1)); lower in screened helium
  l=1: 3.635
  l=3: 2.685
  l=5: 2.303
  l=12: 1.746
  l=30: 1.293
bounds on -E_31: 7.845e-27, 8.642e-26 hartree
rate of squared source norm at l=400: computed, predicted
  mu=1.0 /a0: 0.5424, 0.5424
  mu=0.5 /a0: 0.8609, 0.8611
saddle radius, l=400, mu=1: 27.17 a0
mean excitation there: 221.9 hartree
finished without a failed check
```
